Why equally doped n-type epilayers can differ in electron mobility

Two n-type epilayers at 300 K each hold 5×10¹⁵ electrons per cm³. In one the calculated mobility is 7590 cm²/Vs, in the other 5830 cm²/Vs, which is 23 % lower. Both have the same effective mass, permittivity and lattice scattering. The first, layer A, has no acceptors. The second, layer B, has 2×10¹⁶ acceptors per cm³ and enough extra donors to restore the electron density. The electron density records the difference between donors and acceptors, while the mobility responds to their sum.

**What the electron density fixes**

Let N_D⁺ be the density of ionised donors, N_A that of singly charged acceptors, n that of electrons and p that of holes. Neutrality requires

n + N_A = N_D⁺ + p.

All acceptors are taken as filled. In an n-type layer the Fermi level lies far above a deep acceptor level: for a level 0.5 eV above the valence band and a gap of 1.4 eV, the empty fraction in B is about 3×10⁻¹³. Holes are negligible too, so

n = N_D⁺ − N_A.

If every donor is ionised, N_D⁺ is the total donor density N_D. To see how good this is, take donors at depth E_d below the conduction band edge E_c. A neutral donor can hold its electron with either spin, which gives a factor 2:

N_D⁰/N_D⁺ = 2 exp[(E_F − E_c + E_d)/kT].

For a non-degenerate layer n = N_c exp[(E_F − E_c)/kT], where N_c is the effective density of band states. Eliminating the Fermi level E_F gives

N_D⁰/N_D⁺ = n/n₁, with n₁ = (N_c/2) exp(−E_d/kT).

Since N_D⁺ = n + N_A, the total donor density is

N_D = (n + N_A)(1 + n/n₁).

With E_d = 6 meV at 300 K, n₁ = 1.73×10¹⁷ cm⁻³ and n/n₁ = 0.029. Layer B therefore needs 2.57×10¹⁶ donors per cm³ to have 2.5×10¹⁶ ionised ones. The 3 % looks harmless, but n is a small difference of large numbers. With exactly 2.5×10¹⁶ donors, n would be 4.4×10¹⁵ cm⁻³, 12 % below the intended value. This figure assumes a sharp level on isolated donors, which is only a rough picture at the donor density of B. In what follows the two layers are compared at equal n, and scattering centres are counted by their ionised density.

**Why scattering counts the sum**

Give centre j the charge Z_j e, with Z = +1 for a donor and −1 for an acceptor. An electron whose wave vector changes by **q** sees the amplitudes of all centres added together, each with a phase set by its position **r**_j. To lowest order in the potential (the Born approximation), the scattering probability contains

|Σ_j Z_j exp(i**q**·**r**_j)|² = Σ_j Z_j² + Σ_{j≠l} Z_j Z_l exp[i**q**·(**r**_j − **r**_l)].

If the centres are placed independently and uniformly, the average phase factor in the second sum is zero for **q** ≠ 0. The first sum remains. Its terms are squares, so the sign of each charge drops out, and per unit volume

N_I = N_D⁺ + N_A.

The net charge belongs to **q** = 0, where the mobile electrons neutralise it and no electron is deflected. As a numerical test, 25 positive and 20 negative charges were placed at random many times. The mean squared sum was 44.9, against 45 for the sum of squares and 25 for the square of the net charge.

Substituting N_D⁺ = n + N_A gives the central relation:

N_I = n + 2N_A.

Each added acceptor needs one added donor to hold n fixed, so it brings two scattering centres. With the compensation ratio θ = N_A/N_D⁺, we have n = N_D⁺(1 − θ) and N_I = N_D⁺(1 + θ), hence

N_I = n(1 + θ)/(1 − θ).

Layer B has θ = 0.8 and N_I = 4.5×10¹⁶ cm⁻³, nine times the value in A.

**Strength of one centre**

The electrons gather around a donor and avoid an acceptor. In a small electrostatic potential φ, their density is n exp(eφ/kT) ≈ n(1 + eφ/kT). The uniform part is neutralised; the rest enters Poisson's equation for a charge Ze:

∇²φ = s²φ − (Ze/ε)δ(**r**), with s² = e²n/(εkT).

The solution is φ = Ze exp(−sr)/(4πεr). With screening by the mobile electrons alone, the length 1/s is 61 nm in both layers, because it depends on n and not on N_I. In this approximation the layers differ in the number of centres, not in the strength of each. Donors that capture or release electrons in response to the potential also screen. Including them shortens the length to 60 nm in A and 57 nm in B, and raises the mobility of B by only about 0.5 %.

The electron's potential energy is −eφ, with Fourier transform −Ze²/[ε(q² + s²)]. Multiplying by −m/(2πħ²) gives the Born amplitude

f = 2Z/[a(q² + s²)], with a = 4πεħ²/(me²).

Here m is the effective mass and a the effective Bohr radius, 10.2 nm. A deflection by angle θ_s removes the fraction 1 − cos θ_s of the forward momentum, so the useful cross-section is

σ = ∫|f|²(1 − cos θ_s) dΩ.

For elastic scattering at wave number k, q² = 2k²(1 − cos θ_s). Therefore 1 − cos θ_s = q²/(2k²) and dΩ = 2πq dq/k². For |Z| = 1,

σ = [4π/(a²k⁴)] ∫₀^{2k} q³ dq/(q² + s²)².

Put w = q², so that q³ dq = w dw/2, and write w/(w + s²)² = 1/(w + s²) − s²/(w + s²)². With b = 4k²/s², integration gives

σ = 2πG/(a²k⁴), with G = ln(1 + b) − b/(1 + b).

The relaxation rate due to the charges is then

1/τ_I = N_I v σ, with v = ħk/m.

At electron energy 3kT, k = 0.369 nm⁻¹ and G = 6.61. Since ka = 3.763,

σ = 2π × 6.61 × (10.19 nm)²/(3.763)⁴ ≈ 21.5 nm².

With v = 6.4×10⁵ m/s, the rate is about 6.2×10¹¹ s⁻¹ in B and one ninth of that in A.

**From scattering rate to mobility**

Let a weak field F exert a force of size eF along z. In the steady state, the drift of the Maxwell distribution f₀ in velocity space balances relaxation of its small change f₁:

(eF/m) ∂f₀/∂v_z = −f₁/τ.

Because ∂f₀/∂v_z = −(mv_z/kT)f₀, we have f₁ = eFτv_z f₀/kT. The mean drift velocity is therefore

v_d = (eF/kT)⟨τv_z²⟩₀ = (eF/3kT)⟨τv²⟩₀,

where ⟨…⟩₀ is the thermal average. The last step uses the equivalence of the three directions. Let x = mv²/(2kT), so v² = 2kTx/m. The thermal distribution of x is proportional to x^{1/2}e^{−x}, and ∫x^{3/2}e^{−x}dx = (3/2)∫x^{1/2}e^{−x}dx. The factors 2/3 and 3/2 cancel, leaving

μ = (e/m)⟨τ⟩, with ⟨τ⟩ = ∫τx^{3/2}e^{−x}dx / ∫x^{3/2}e^{−x}dx.

Both integrals run from zero to infinity. Lattice and impurity rates add at each energy:

1/τ = 1/τ_L + 1/τ_I.

Raising N_A at fixed n lowers τ at every energy, so it lowers μ. In the example τ_L is independent of energy and corresponds to a lattice mobility of 8000 cm²/Vs. The results at n = 5×10¹⁵ cm⁻³ are:

N_A = 0: N_I = 0.5×10¹⁶ cm⁻³, μ = 7590 cm²/Vs
N_A = 0.5×10¹⁶ cm⁻³: N_I = 1.5×10¹⁶ cm⁻³, μ = 6990 cm²/Vs
N_A = 1×10¹⁶ cm⁻³: N_I = 2.5×10¹⁶ cm⁻³, μ = 6530 cm²/Vs
N_A = 2×10¹⁶ cm⁻³: N_I = 4.5×10¹⁶ cm⁻³, μ = 5830 cm²/Vs

With charges as the only scatterers, the mobilities of A and B would be 3.27×10⁵ and 3.63×10⁴ cm²/Vs, in the ratio 9. Lattice scattering dilutes this ninefold difference to 23 %.

**Why adding inverse mobilities misleads**

A simple estimate combines the separate mobilities as 1/μ = 1/μ_L + 1/μ_I. For B it gives

1/(1/8000 + 1/36 310) ≈ 6560 cm²/Vs,

which is 12 % above the energy-resolved result. The direction of the error can be derived. For constant τ_L the combined time is g(τ_I) = τ_Iτ_L/(τ_I + τ_L). Its second derivative, −2τ_L²/(τ_I + τ_L)³, is negative. The average of such a function cannot exceed the function of the average, so ⟨g(τ_I)⟩ ≤ g(⟨τ_I⟩). The right side is the inverse-mobility estimate.

Physically, over the range of energies that matters here, charges hinder slow electrons more than fast ones. Apart from the slow change of G, τ_I grows as x^{3/2}. The impurity-only average is then weighted by x³e^{−x}, which peaks at x = 3. With a constant total τ the weight is x^{3/2}e^{−x}, which peaks at x = 1.5. In B the impurity rate is about 19 % of the lattice rate at x = 3, but about 48 % at x = 1.5. The impurity-only mobility thus describes electrons that are too fast.

When charges are few, the error in the mobility itself is small, but the loss of mobility is badly underestimated. To first order in 1/τ_I, τ ≈ τ_L − τ_L²/τ_I, so the loss depends on ⟨1/τ_I⟩. Inverse addition replaces this by 1/⟨τ_I⟩. If G is constant, the ratio of the two is

⟨x^{−3/2}⟩⟨x^{3/2}⟩ = Γ(1)Γ(4)/[Γ(5/2)]² = 32/(3π) ≈ 3.4.

In layer A the actual loss from 8000 cm²/Vs is 407 cm²/Vs and the estimated loss 191, a ratio of 2.1. It is smaller than 3.4 because G falls at low energy and because the slowest electrons are already beyond the first-order regime.

**When the sum rule fails**

One exception is pairing. Suppose every acceptor sits at distance d from its own donor, with random orientation. The phase between the partners averages to sin(qd)/(qd), and their charges have opposite signs, so N_I is replaced by

N_eff(q) = n + 2N_A − 2N_A sin(qd)/(qd).

When qd is small this tends to n: a close pair looks like a weak dipole, and the added charges nearly disappear from the mobility. With d = 2 nm, the mobility of B rises from 5830 to 7520 cm²/Vs, almost that of A. A mobility fit based on random centres then finds too few acceptors.

Multiply charged native defects act the other way. Let acceptors of charge −Z remove an electron density c, so their own density is c/Z. Then N_D⁺ = n + c, and since each acceptor scatters as Z²,

N_I = n + c + Z²(c/Z) = n + (Z + 1)c.

For c = 2×10¹⁶ cm⁻³ and Z = 3, N_I is 8.5×10¹⁶ cm⁻³ and the mobility is 4890 cm²/Vs. The Born approximation exaggerates the effect here. Solving the radial Schrödinger equation at 3kT gives a triple acceptor 0.81 of its Born cross-section. The reduction is stronger for slower electrons, so the mobility of 4890 cm²/Vs is too low by roughly 7 %.

For single charges the same calculation gives 0.996 for donors and 0.957 for acceptors. Attraction and repulsion are therefore not strictly equal, but applying these factors at all energies moves B only to 5860 cm²/Vs. Slower electrons depart further from the Born result, above all near acceptors, so the full correction is somewhat larger, though still only about 1 %.

Linear screening is less secure. Adding the squared potentials of random centres gives a root-mean-square potential energy

(e²/4πε)√(2πN_I/s) ≈ 15 meV in B.

This is more than half of kT = 26 meV, so eφ/kT is not very small. The resulting change in mobility has not been calculated.

**How this compares with real GaAs layers**

The parameters are round values in the rough regime of lightly doped n-type GaAs: effective mass 0.067 electron masses, relative permittivity 12.9 and room-temperature lattice mobility near 8000 cm²/Vs. The compensation ratio of 0.8 in B was chosen to make the effect plain. The constant lattice relaxation time is a weak assumption about the material, since polar optical phonons exchange energy with the electrons and have no simple relaxation time. Replacing it by times varying as E^{−1/2} or E^{+1/2}, at fixed lattice mobility, moves the mobility ratio B/A from 0.77 to 0.71 or 0.81. These trials do not bound the real answer. Solving the Boltzmann equation with polar optical phonons of 36 meV, a high-frequency permittivity of 10.9 and the coupling scaled to the same lattice mobility gives about 7240 cm²/Vs in A and 4850 cm²/Vs in B. The ratio is then about 0.67, so the simple model understates the loss. Non-parabolic bands would raise the effective mass by about 10 % at 3kT. Electron–electron scattering and extended defects are left out.

**What to do with a measured layer**

First correct the density. The low-field Hall density is n/r_H, where r_H = ⟨τ²⟩/⟨τ⟩². With constant τ_L, r_H is 1.00 for A and 1.06 for B, so equal true densities appear about 5 % apart. The Hall mobility is r_Hμ, which changes the ratio B/A from 0.77 to 0.81. The value near 1 in A comes from the constant τ_L and should not be carried over to GaAs. With polar optical phonons r_H must be taken from the Boltzmann equation, which gives about 1.15 in A and 1.06 in B. The correction then has the opposite sign: B appears about 9 % denser than A, and the mobility ratio moves from 0.67 to about 0.61. Surface depletion also matters. For an assumed barrier V_s = 0.7 V, its width √[2εV_s/(en)] is about 450 nm if the fixed charge density is taken as en. The neutral donors also ionise in the depleted region, so the fixed charge density is really e(N_D − N_A), which narrows the region by about 1 % in A and 7 % in B. This width, together with any depleted region on the substrate side, must be subtracted from the thickness when a sheet density is converted to n.

Then compare mobilities at equal n and temperature. The values listed above can be read backwards: within this model, a drift mobility near 6500 cm²/Vs points to about 10¹⁶ acceptors per cm³. For GaAs with the same lattice mobility this is an overestimate by nearly a factor of three, because with polar optical phonons the same charges lower the mobility further: 6500 cm²/Vs then corresponds to about 0.4×10¹⁶ acceptors per cm³. A quantitative estimate needs a list recalculated with that scattering. The reference must be reliable, because in the list above the first 0.5×10¹⁶ acceptors lower the mobility by only 8 %. An error of that size in the lattice mobility would imitate them.

A cooled measurement gives a second handle. Rearranging the donor equation gives

n(n + N_A)/(N_D − N_A − n) = n₁.

On cooling n₁ falls, and acceptors increase the freeze-out. With the donor and acceptor densities of the example held fixed, n at 77 K is 3.8×10¹⁵ cm⁻³ in A but 1.9×10¹⁵ cm⁻³ in B when Fermi–Dirac statistics are used for the band; the non-degenerate equation above gives values less than 1 % higher. The equality at room temperature has gone. These values are indicative, because the typical donor spacing in B, N_D^{−1/3}, is only about three effective Bohr radii. The product N_D^{1/3}a ≈ 0.30 exceeds the Mott value of about 0.25 for uncompensated donors, and a sharp, isolated donor level is then a crude description.

If the evidence points to compensation, adding donors can restore n but not the mobility. The direct remedy is to reduce the acceptors themselves, and for that it helps to know whether they are impurities or native defects. The numerical output below lists the parameters and the main results.

Calculated quantities

```
Temperature: 300 K
Effective mass / electron mass: 0.067
Relative permittivity: 12.9
Donor depth: 6 meV
Band gap: 1.4 eV
Acceptor level above valence band: 0.5 eV
Lattice mobility: 8000 cm2/Vs
Electron density, both layers: 5e+15 cm-3
Acceptors in B (A has none): 2e+16 cm-3
Thermal energy: 25.85 meV
Effective Bohr radius: 10.19 nm
Screening length: 60.71 nm
Band density Nc: 4.352e+17 cm-3
Donor ionisation density n1: 1.725e+17 cm-3
All donors needed in A: 5.145e+15 cm-3
All donors needed in B: 2.572e+16 cm-3
Neutral fraction of donors: 2.82 %
B density if all donors were 2.5e16: 4.379e+15 cm-3
Empty acceptor fraction in B: 2.6e-13
Random test, 25 donors + 20 acceptors, mean squared sum: 44.9
Wave number at 3 kT: 0.3693 nm-1
Born factor G at 3 kT: 6.607
N_A (cm-3) | N_I (cm-3) | mu_I (cm2/Vs) | mu (cm2/Vs)
0.00e+00 | 5.00e+15 | 3.268e+05 | 7593
5.00e+15 | 1.50e+16 | 1.089e+05 | 6993
1.00e+16 | 2.50e+16 | 6.536e+04 | 6533
2.00e+16 | 4.50e+16 | 3.631e+04 | 5833
Ratio of N_I, B/A: 9
Mobility ratio B/A: 0.7682
B by adding inverse mobilities: 6556 cm2/Vs
B from 3D velocity integral: 5833 cm2/Vs
Ratio B/A, lattice time ~ E^-0.5: 0.71
Ratio B/A, lattice time ~ E^+0.5: 0.8128
Hall factor A: 1.004
Hall factor B: 1.056
Donor strength, exact/Born, 3 kT: 0.9963
Acceptor strength, exact/Born, 3 kT: 0.9571
Triple acceptor, exact/Born, 3 kT: 0.8092
A with these single strengths: 7594 cm2/Vs
B with these single strengths: 5862 cm2/Vs
Neutral/charged donor strength, 3 kT: 0.427
B with neutral donors: 5824 cm2/Vs
B with donor-occupancy screening: 5863 cm2/Vs
Pair distance: 2 nm
B with every acceptor paired: 7516 cm2/Vs
N_I with triple acceptors, same n: 8.5e+16 cm-3
Mobility, triple acceptors (Born): 4890 cm2/Vs
RMS potential energy in B: 14.6 meV
Degenerate/classical screening s^2: 0.996
Non-parabolic mass rise at 3 kT: 9.6 %
Surface barrier assumed: 0.7 V
Surface depletion width: 447 nm
Electron density at 77 K, A: 3.83e+15 cm-3
Electron density at 77 K, B: 1.95e+15 cm-3
```
